# Why SiGe-Channel pMOS Transistors Trap Fewer Holes Than Silicon Ones: verification in Python

```python
"""Why a SiGe channel reduces hole trapping in the oxide of a pMOS transistor.

Result under test: at oxide field F a hole trap at distance x from the channel
has E_T - E_F = F*x - depth - u, where u = E_F - E_v,Si(interface). A SiGe layer
with a raised valence edge lifts u and so lowers the trap charge. The lift equals
the band offset without a Si cap, and is smaller with one. At equal gate voltage
the trap shift is -(change of u)*(1 - x/t), t being the oxide thickness.
Units inside: eV, nm, V/nm (1 V/nm = 10 MV/cm); hole energy is counted downward
from the Si valence edge at the oxide interface.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros, expit, ndtr

C = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/2m0, eV nm^2
EPS0 = sc.epsilon_0 / sc.e * 1e-9                # vacuum permittivity, 1/(V nm)
TEMP = 398.0
KT = sc.k * TEMP / sc.e
EPS_OX, EPS_SI = 3.9, 11.7
M_Z, M_DOS = 0.29, 0.50                          # confinement and in-plane masses
N_DEP = 0.02                                     # depletion charge, 1/nm^2
OFFSET, CAP, WELL, T_OX = 0.35, 1.0, 5.0, 2.0
BOX, STEP = 12.0, 0.05
F_STRESS, F_LOW = 0.8, 0.5
N_TRAP, DEPTH, SPREAD = 5e-3, 1.0, 0.30          # 1/nm^3, eV, eV
RELAX, ATTEMPT, T_STRESS = 3.0, 1e13, 1000.0     # eV, 1/s, s
M_OX, BARRIER = 0.5, 4.5                         # hole tunnelling in the oxide
KAPPA = np.sqrt(M_OX * BARRIER / C)


def geometry(cap, h):
    """Nodes, midpoints, SiGe share of each node, SiGe flag of each midpoint."""
    count = int(round(BOX / h)) - 1
    z = h * np.arange(1, count + 1)
    mid = h * (np.arange(count + 1) + 0.5)
    share = (np.clip((z - cap) / h + 0.5, 0, 1)
             * np.clip((cap + WELL - z) / h + 0.5, 0, 1))
    return z, mid, share, (mid > cap) & (mid < cap + WELL)


def hole_levels(potential, mass_mid, h, count=10):
    kin = C / (mass_mid * h * h)
    return eigh_tridiagonal(potential + kin[:-1] + kin[1:], -kin[1:-1],
                            select='i', select_range=(0, count - 1))


def channel(field, offset, cap=CAP, m_well=M_Z, eps_well=EPS_SI,
            m_dos=M_DOS, h=STEP):
    """Self-consistent hole gas at a given oxide field."""
    z, mid, share, inside = geometry(cap, h)
    mass = np.where(inside, m_well, M_Z)
    eps = np.where(inside, eps_well, EPS_SI)
    d_surface = EPS_OX * field
    holes = EPS0 * d_surface - N_DEP
    dos = m_dos / (2 * np.pi * C)
    f_dep = N_DEP / (EPS0 * EPS_SI)
    phi = f_dep * z + (d_surface / EPS_SI - f_dep) * 1.5 * (1 - np.exp(-z / 1.5))
    converged = False
    for _ in range(600):
        energy, psi = hole_levels(phi - offset * share, mass, h)

        def excess(eta):
            return dos * KT * np.logaddexp(0, (eta - energy) / KT).sum() - holes
        eta = brentq(excess, energy[0] - 1, energy[0] + 2, xtol=1e-11)
        filling = dos * KT * np.logaddexp(0, (eta - energy) / KT)
        density = (psi**2) @ filling / h
        d_mid = d_surface - np.concatenate(([0.0], np.cumsum(density) * h)) / EPS0
        phi_new = np.cumsum(h * d_mid / eps)[:-1]
        error = np.max(np.abs(phi_new - phi))
        if error < 1e-7:
            converged = True
            break
        phi = phi + 0.3 * (phi_new - phi)
    assert converged, "hole gas did not converge"
    in_cap = np.clip((cap - z) / h + 0.5, 0, 1)
    return dict(u=-eta, fill=eta - energy[0], level=energy[0], phi=phi, holes=holes,
                centre=(density * z).sum() * h / holes,
                cap_part=(density * in_cap).sum() * h / holes,
                slope2=psi[0, 0]**2 / h**3)


def trap_charge(energy, x, time=None):
    """Chance that a trap at energy E_T - E_F is positive."""
    if time is None:
        return expit(energy / KT)
    capture = ATTEMPT * np.exp(-2 * KAPPA * x - (RELAX - energy)**2 / (4 * RELAX * KT))
    emission = capture * np.exp(-energy / KT)
    total = capture + emission
    return capture / total * -np.expm1(-total * time)


NODE, WEIGHT = np.polynomial.legendre.leggauss(120)


def threshold_shift(field, u, depth=DEPTH, x_max=T_OX, time=None):
    """Threshold shift in mV by quadrature over trap position and depth."""
    x = 0.5 * x_max * (NODE + 1)[:, None]
    d = depth + 6 * SPREAD * NODE[None, :]
    band = np.exp(-(d - depth)**2 / (2 * SPREAD**2)) / (SPREAD * np.sqrt(2 * np.pi))
    charged = trap_charge(field * x - d - u, x, time)
    inner = (charged * band) @ (6 * SPREAD * WEIGHT)
    moment = (0.5 * x_max * WEIGHT * (T_OX - x[:, 0]) * inner).sum()
    return 1e3 * N_TRAP * moment / (EPS0 * EPS_OX)


# Eigenvalue solver against the Airy result for a linear potential
z, mid, share, inside = geometry(CAP, STEP)
uniform = np.full(mid.size, M_Z)
airy = -ai_zeros(1)[0][0] * (C / M_Z)**(1 / 3) * 0.25**(2 / 3)
assert abs(hole_levels(0.25 * z, uniform, STEP)[0][0] / airy - 1) < 2e-3

# Fermi levels at equal oxide field
si = channel(F_STRESS, 0.0)
sige = channel(F_STRESS, OFFSET)
lift = sige['u'] - si['u']
fine = (channel(F_STRESS, OFFSET, h=STEP / 2)['u']
        - channel(F_STRESS, 0.0, h=STEP / 2)['u'])
assert abs(fine - lift) < 3e-3                   # second-order grid error
lift_no_cap = channel(F_STRESS, OFFSET, cap=0.0)['u'] - si['u']
assert abs(lift_no_cap - OFFSET) < 0.01          # finite SiGe thickness remains
f_cap = EPS_OX * F_STRESS / EPS_SI
caps = [0.5, 1.0, 1.5, 2.0]
lifts = [channel(F_STRESS, OFFSET, cap=c)['u'] - si['u'] for c in caps]
assert all(a > b for a, b in zip(lifts, lifts[1:]))
assert all(max(0.0, OFFSET - f_cap * c) < g < OFFSET for c, g in zip(caps, lifts))

# Frozen-field lift: diagonalization against the integrated SiGe weight
def frozen(offset):
    energy, psi = hole_levels(si['phi'] - offset * share, uniform, STEP, 1)
    return energy[0], (psi[:, 0]**2 * share).sum()


g_node, g_weight = np.polynomial.legendre.leggauss(10)
by_weight = sum(0.5 * OFFSET * w * frozen(0.5 * OFFSET * (s + 1))[1]
                for s, w in zip(g_node, g_weight))
by_level = frozen(0.0)[0] - frozen(OFFSET)[0]
assert abs(by_weight - by_level) < 1e-6

# Control: other SiGe properties without and with the band offset
other = dict(m_well=0.20, eps_well=13.5, m_dos=0.35)
lift_control = channel(F_STRESS, 0.0, **other)['u'] - si['u']
lift_other = channel(F_STRESS, OFFSET, **other)['u'] - si['u']
assert abs(lift_control) < 0.5 * lift and lift_other > 0

# Threshold shift: double quadrature against Gauss's law with the closed profile
dv_si = threshold_shift(F_STRESS, si['u'])
dv_sige = threshold_shift(F_STRESS, sige['u'])
width = np.sqrt(SPREAD**2 + (np.pi * KT)**2 / 3)
x_line = np.linspace(0, T_OX, 2001)
for u_value, shift in ((si['u'], dv_si), (sige['u'], dv_sige)):
    profile = N_TRAP * ndtr((F_STRESS * x_line - u_value - DEPTH) / width)
    extra_field = cumulative_trapezoid(profile, x_line, initial=0) / (EPS0 * EPS_OX)
    assert abs(1e3 * trapezoid(extra_field, x_line) / shift - 1) < 0.02
assert dv_sige < dv_si

# Lower field
si_low, sige_low = channel(F_LOW, 0.0), channel(F_LOW, OFFSET)
dv_si_low = threshold_shift(F_LOW, si_low['u'])
dv_sige_low = threshold_shift(F_LOW, sige_low['u'])
assert dv_sige_low / dv_si_low < dv_sige / dv_si

# Equal gate voltage, same gate metal
def voltage_gap(field):
    return ((field * T_OX - channel(field, OFFSET)['u'])
            - (F_STRESS * T_OX - si['u']))


f_equal = brentq(voltage_gap, F_STRESS, F_STRESS + 0.25, xtol=1e-6)
sige_equal = channel(f_equal, OFFSET)
du_equal = sige_equal['u'] - si['u']
x_test = np.linspace(0, T_OX, 9)
direct = (f_equal * x_test - sige_equal['u']) - (F_STRESS * x_test - si['u'])
assert np.max(np.abs(direct + du_equal * (1 - x_test / T_OX))) < 1e-4
dv_equal = threshold_shift(f_equal, sige_equal['u'])
assert dv_sige < dv_equal < dv_si

# Capture and emission summed over hole states of the lowest subband
def rates(trap, fill):
    y = np.linspace(-1.5, fill, 6001)            # state energy minus E_F
    capture = expit(y / KT) * np.exp(-(RELAX + y - trap)**2 / (4 * RELAX * KT))
    emission = expit(-y / KT) * np.exp(-(RELAX - y + trap)**2 / (4 * RELAX * KT))
    return trapezoid(capture, y), trapezoid(emission, y)


trap_si = 0.10
trap_sige = trap_si - lift
cap_si, emi_si = rates(trap_si, si['fill'])
cap_sige, _ = rates(trap_sige, sige['fill'])
assert abs(KT * np.log(cap_si / emi_si) - trap_si) < 1e-6
barrier_si = (RELAX - trap_si)**2 / (4 * RELAX)
barrier_sige = (RELAX - trap_sige)**2 / (4 * RELAX)
barrier_rise = barrier_sige - barrier_si
assert abs(KT * np.log(cap_si / cap_sige) - barrier_rise) < 0.01

# Less charge at every stress time, trap by trap
e_grid = np.linspace(-2.0, 2.0, 81)
for time in (1e-6, 1e-3, 1.0, 1e3, 1e6):
    for x in (0.2, 0.8, 1.4):
        before = trap_charge(e_grid, x, time)
        after = trap_charge(e_grid - lift, x, time)
        assert np.all(after <= before * (1 + 1e-9))
kin_si = threshold_shift(F_STRESS, si['u'], time=T_STRESS)
kin_sige = threshold_shift(F_STRESS, sige['u'], time=T_STRESS)

# The benefit must vanish when the trap band lies far above the Fermi level
high_ratio = (threshold_shift(F_STRESS, sige['u'], depth=-0.8)
              / threshold_shift(F_STRESS, si['u'], depth=-0.8))
assert high_ratio > 0.98

# Trap region cut to the channel half; first-order level shift from hole penetration
near_si = threshold_shift(F_STRESS, si['u'], x_max=T_OX / 2)
near_sige = threshold_shift(F_STRESS, sige['u'], x_max=T_OX / 2)
wall = M_OX / (M_Z * KAPPA)                      # effective displacement of the wall
leak_si = C / M_Z * si['slope2'] * wall
leak_sige = C / M_Z * sige['slope2'] * wall

print(f"Temperature {TEMP:.0f} K, kT = {1e3*KT:.1f} meV")
print(f"Band offset {OFFSET:.2f} eV; cap {CAP:.1f}, SiGe {WELL:.1f}, oxide {T_OX:.1f} nm")
print(f"Masses: confinement {M_Z:.2f}, in-plane {M_DOS:.2f} m0")
print(f"Permittivities: oxide {EPS_OX:.1f}, semiconductor {EPS_SI:.1f}")
print(f"Depletion charge {N_DEP*1e14:.1e} cm^-2")
print(f"Trap band: depth {DEPTH:.2f} eV, spread {SPREAD:.2f} eV, {N_TRAP*1e21:.1e} cm^-3")
print(f"Stress field {10*F_STRESS:.1f} MV/cm; field in cap {10*f_cap:.2f} MV/cm")
print(f"Hole density at stress {si['holes']*1e14:.2e} cm^-2")
print(f"u = E_F - E_v,Si(interface): Si {si['u']:.3f} eV, SiGe {sige['u']:.3f} eV")
print(f"Lift of Fermi level G = {lift:.3f} eV; without cap {lift_no_cap:.3f} eV")
print(f"Frozen-field lift of lowest level {by_level:.3f} eV")
print(f"Estimate with holes kept out of cap {OFFSET-f_cap*CAP:.3f} eV")
for c, g in zip(caps, lifts):
    print(f"Cap {c:.1f} nm: lift {g:.3f} eV, SiGe threshold shift "
          f"{threshold_shift(F_STRESS, si['u']+g):.2f} mV")
print(f"Mean hole distance from oxide: Si {si['centre']:.2f}, SiGe {sige['centre']:.2f} nm")
print(f"Share of holes in cap of SiGe device {100*sige['cap_part']:.1f} %")
print(f"Mean trap crosses E_F at x: Si {(DEPTH+si['u'])/F_STRESS:.2f} nm, "
      f"SiGe {(DEPTH+sige['u'])/F_STRESS:.2f} nm")
print(f"Threshold shift, equal field: Si {dv_si:.2f} mV, SiGe {dv_sige:.2f} mV")
print(f"Ratio SiGe/Si at equal field {dv_sige/dv_si:.3f}")
print(f"At {10*F_LOW:.1f} MV/cm: Si {dv_si_low:.2f} mV, SiGe {dv_sige_low:.2f} mV, "
      f"ratio {dv_sige_low/dv_si_low:.3f}")
print(f"At {10*F_LOW:.1f} MV/cm: lift {sige_low['u']-si_low['u']:.3f} eV")
print(f"Equal gate voltage: SiGe field {10*f_equal:.2f} MV/cm, u change {du_equal:.3f} eV")
print(f"Equal gate voltage: SiGe shift {dv_equal:.2f} mV, ratio {dv_equal/dv_si:.3f}")
print(f"Relaxation energy {RELAX:.1f} eV, attempt rate {ATTEMPT:.0e} 1/s")
print(f"Oxide tunnelling: mass {M_OX:.1f} m0, barrier {BARRIER:.1f} eV, "
      f"decay {KAPPA:.2f} 1/nm")
print(f"Capture barrier, trap {trap_si:.2f} eV above E_F in Si: {barrier_si:.3f} eV")
print(f"Same trap with SiGe: {barrier_sige:.3f} eV, rise {barrier_rise:.3f} eV")
print(f"Capture rate ratio SiGe/Si from sum over states {cap_sige/cap_si:.4f}")
print(f"After {T_STRESS:.0f} s: Si {kin_si:.2f} mV, SiGe {kin_sige:.2f} mV, "
      f"ratio {kin_sige/kin_si:.3f}")
print(f"Control SiGe: masses {other['m_well']:.2f}, {other['m_dos']:.2f} m0, "
      f"permittivity {other['eps_well']:.1f}")
print(f"Lift with these: no offset {lift_control:.3f} eV, with offset {lift_other:.3f} eV")
print(f"Hole penetration into oxide, first-order level shift at fixed potential: Si {1e3*leak_si:.0f} meV, "
      f"SiGe {1e3*leak_sige:.0f} meV")
print(f"Only traps in channel half of oxide: Si {near_si:.2f} mV, SiGe {near_sige:.2f} mV, "
      f"ratio {near_sige/near_si:.3f}")
print(f"Trapped-charge feedback, Si: shift/oxide voltage {0.1*dv_si/(F_STRESS*T_OX):.2f} %")
for depth in (0.8, 1.2):
    ratio = (threshold_shift(F_STRESS, sige['u'], depth=depth)
             / threshold_shift(F_STRESS, si['u'], depth=depth))
    print(f"Trap band depth {depth:.1f} eV: ratio SiGe/Si {ratio:.3f}")
print(f"Trap band 0.8 eV above Si valence edge: ratio SiGe/Si {high_ratio:.4f}")
print("all good")
```

Output:

```
Temperature 398 K, kT = 34.3 meV
Band offset 0.35 eV; cap 1.0, SiGe 5.0, oxide 2.0 nm
Masses: confinement 0.29, in-plane 0.50 m0
Permittivities: oxide 3.9, semiconductor 11.7
Depletion charge 2.0e+12 cm^-2
Trap band: depth 1.00 eV, spread 0.30 eV, 5.0e+18 cm^-3
Stress field 8.0 MV/cm; field in cap 2.67 MV/cm
Hole density at stress 1.52e+13 cm^-2
u = E_F - E_v,Si(interface): Si -0.492 eV, SiGe -0.235 eV
Lift of Fermi level G = 0.257 eV; without cap 0.349 eV
Frozen-field lift of lowest level 0.301 eV
Estimate with holes kept out of cap 0.083 eV
Cap 0.5 nm: lift 0.329 eV, SiGe threshold shift 12.25 mV
Cap 1.0 nm: lift 0.257 eV, SiGe threshold shift 14.30 mV
Cap 1.5 nm: lift 0.167 eV, SiGe threshold shift 17.14 mV
Cap 2.0 nm: lift 0.083 eV, SiGe threshold shift 19.96 mV
Mean hole distance from oxide: Si 1.72, SiGe 2.02 nm
Share of holes in cap of SiGe device 10.1 %
Mean trap crosses E_F at x: Si 0.63 nm, SiGe 0.96 nm
Threshold shift, equal field: Si 22.94 mV, SiGe 14.30 mV
Ratio SiGe/Si at equal field 0.623
At 5.0 MV/cm: Si 9.37 mV, SiGe 2.86 mV, ratio 0.305
At 5.0 MV/cm: lift 0.288 eV
Equal gate voltage: SiGe field 9.01 MV/cm, u change 0.202 eV
Equal gate voltage: SiGe shift 18.33 mV, ratio 0.799
Relaxation energy 3.0 eV, attempt rate 1e+13 1/s
Oxide tunnelling: mass 0.5 m0, barrier 4.5 eV, decay 7.68 1/nm
Capture barrier, trap 0.10 eV above E_F in Si: 0.701 eV
Same trap with SiGe: 0.831 eV, rise 0.130 eV
Capture rate ratio SiGe/Si from sum over states 0.0239
After 1000 s: Si 20.17 mV, SiGe 9.76 mV, ratio 0.484
Control SiGe: masses 0.20, 0.35 m0, permittivity 13.5
Lift with these: no offset -0.034 eV, with offset 0.230 eV
Hole penetration into oxide, first-order level shift at fixed potential: Si 34 meV, SiGe 10 meV
Only traps in channel half of oxide: Si 12.01 mV, SiGe 5.05 mV, ratio 0.421
Trapped-charge feedback, Si: shift/oxide voltage 1.43 %
Trap band depth 0.8 eV: ratio SiGe/Si 0.687
Trap band depth 1.2 eV: ratio SiGe/Si 0.560
Trap band 0.8 eV above Si valence edge: ratio SiGe/Si 1.0000
all good
```
